# Square-to-wire transition of strained islands (Tersoff–Tromp)

## 1. Premises and conventions

**Geometry.** A flat-topped Ge island of fixed height $h$ sits on a Ge-covered Si(001) surface. Its four side facets make the angle $\theta$ with the surface, so each facet projects onto a ramp of width $w=h\cot\theta$. The sides $s$ and $t$ are measured between the midlines of opposite ramps. We write $a=\sqrt{st}$, $r=t/s\ge 1$ and $d=\sqrt{s^2+t^2}$.

**Premises.**

1. $w\ll s,t$. Terms that vanish relative to the kept ones as $w/s,\,w/t\to0$ are dropped.
2. The slope $\tan\theta$ is small. Elastic relaxation is that of a flat, isotropic half space with shear modulus $\mu$ and Poisson ratio $\nu$.
3. Before relaxation the island carries a uniform, isotropic in-plane misfit stress $\sigma_b$.
4. The island top and the surrounding surface have the same energy per area $\gamma$. The facets have $\gamma_f$. Neither depends on strain.

$E$ is the island energy without the strain energy of the unrelaxed island. That omitted part is proportional to volume, so it shifts $E/V$ by a constant. Shapes are compared at fixed $h$ and fixed volume.

**Volume.** At height fraction $z/h$ the cross-section is $(s+\xi)(t+\xi)$, with $\xi$ running uniformly from $w$ to $-w$. Averaging gives $V=h(st+w^2/3)$, so $V=hst$ under premise 1. Fixed volume then means fixed $a$.

## 2. Surface energy

The projected area of the four ramps is base minus top:
$$(s+w)(t+w)-(s-w)(t-w)=2w(s+t).$$
The true facet area is larger by $1/\cos\theta$. The island replaces flat surface of this projected area by facets, so
$$E_s=2w(s+t)\left(\frac{\gamma_f}{\cos\theta}-\gamma\right)=2h(s+t)\,\Gamma,\qquad \Gamma=\gamma_f\csc\theta-\gamma\cot\theta .$$

## 3. Relaxation energy

Let $\eta(\mathbf x)$ be the height profile and $\mathbf u$ the in-plane surface displacement. To first order in $\mathbf u$, the misfit stress contributes
$$\int \sigma_b\,\eta\,\nabla\!\cdot\mathbf u\;d^2x=-\int \mathbf f\cdot\mathbf u\;d^2x,\qquad \mathbf f=\sigma_b\nabla\eta ,$$
by partial integration. The half space adds a positive quadratic energy. At the minimum this equals $\tfrac12\int\mathbf f\cdot\mathbf u$, where $\mathbf u$ is the response to $\mathbf f$. Hence
$$E_r=-\tfrac12\iint f_i(\mathbf x)\,G_{ij}(\mathbf x-\mathbf x')\,f_j(\mathbf x')\;d^2x\,d^2x' .$$

For tangential surface forces the Cerruti solution, with $\mathbf R=\mathbf x-\mathbf x'$, is
$$G_{ij}=\frac{1}{2\pi\mu R}\left[(1-\nu)\delta_{ij}+\nu\frac{R_iR_j}{R^2}\right]=\frac1{2\pi\mu}\left[\frac{\delta_{ij}}{R}-\nu\,\partial_i\partial_jR\right].$$
The second form follows from $\partial_i\partial_jR=\delta_{ij}/R-R_iR_j/R^3$.

Since $\mathbf f$ is a gradient, the last term simplifies. Let $\hat R(q)$ be the Fourier transform of $R$. Contracting $\partial_i\partial_jR$ with two gradients gives $-q^4\hat R\,|\hat\eta|^2$. Because $\nabla^2R=1/R$, the transform of $1/R$ is $-q^2\hat R$, so $\delta_{ij}/R$ gives the same contraction. The two terms combine with weight $1-\nu$:
$$E_r=-\frac c2\iint\frac{\nabla\eta\cdot\nabla'\eta'}{|\mathbf x-\mathbf x'|}\,d^2x\,d^2x',\qquad c=\frac{\sigma_b^2(1-\nu)}{2\pi\mu}.$$

## 4. Edge integrals

$\nabla\eta$ is nonzero on the ramps alone. Adjacent ramps have perpendicular gradients and do not couple. Across one ramp the gradient integrates to $\pm h$, with opposite signs on opposite ramps.

Take the two ramps of length $t$, a distance $s$ apart. Two parallel lines of length $t$ at separation $\xi$ give
$$I(\xi,t)=\int_0^t\!\!\int_0^t\frac{dy\,dy'}{\sqrt{\xi^2+(y-y')^2}}=2\left[t\,\operatorname{arsinh}\frac t\xi-\sqrt{t^2+\xi^2}+\xi\right].$$

**Self-energy of a ramp.** For $\xi\ll t$, $I\to2t[\ln(2t/\xi)-1]$. Two points spread uniformly over the ramp width have separation density $2(w-\xi)/w^2$, so
$$\langle\ln\xi\rangle=\ln w+\int_0^12(1-z)\ln z\,dz=\ln w-\tfrac32 .$$
Each ramp contributes $-\tfrac c2h^2\langle I\rangle=-ch^2t\,[\ln(2t/w)+\tfrac12]$.

**Mutual energy.** The opposite signs and the two orderings of the pair give $+ch^2I(s,t)$. With $\operatorname{arsinh}(t/s)=\ln[(t+d)/s]$, this is $2ch^2\{t\ln[(t+d)/s]-d+s\}$.

**Sum for the pair.**
$$E_x=-2ch^2\left[t\ln\frac{2t}{w}+\frac t2-t\ln\frac{t+d}{s}+d-s\right].$$
Split off $t\ln(s/w)+\tfrac32t$ and define $\varphi=e^{-3/2}\cot\theta$, so that $w=e^{3/2}\varphi h$. Then
$$E_x=-2ch^2\left[t\ln\frac{s}{\varphi h}+\kappa(s,t)\right],\qquad \kappa(s,t)=t\ln\frac{2t}{t+d}+d-s-t .$$

As $t\to\infty$ at fixed $s$, $\kappa/t\to0$. The logarithm is therefore the energy per length of an infinitely long pair, and $\kappa$ is the effect of finite length.

## 5. Energy per volume

Add the second pair by exchanging $s$ and $t$, add $E_s$, and divide by $V=hst$:
$$\frac EV=2\Gamma\left(\frac1s+\frac1t\right)-2ch\left[\frac1s\ln\frac s{\varphi h}+\frac1t\ln\frac t{\varphi h}+\frac{K}{st}\right],$$
$$K=\kappa(s,t)+\kappa(t,s).$$

Two levels of description follow.

- **Separable model.** Additional premise: each pair of edges has, per length, the energy of an infinitely long pair, so $K=0$. This is the Tersoff–Tromp energy.
- **Full edge sum.** $K$ is kept.

Both use the length
$$a_0=e\,\varphi h\,e^{\Gamma/(ch)} .$$

## 6. Separable model

**Optimum size.** Since $\Gamma/(ch)-\ln[x/(\varphi h)]=\ln(a_0/x)-1$,
$$\frac EV=2ch\,[g(s)+g(t)],\qquad g(x)=\frac{\ln(a_0/x)-1}{x},\qquad g'(x)=\frac{\ln(x/a_0)}{x^2}.$$
The derivative is negative below $a_0$ and positive above it. The minimum of $E/V$ is therefore the square $s=t=a_0$, with $E/V=-4ch/a_0$.

**Shape at fixed volume.** Put $s=ae^{-u}$, $t=ae^{u}$, so $r=e^{2u}$. Then
$$\Phi(u)=\frac{E}{2ch^2a}=2\cosh u\left(\ln\frac{a_0}{a}-1\right)+2u\sinh u,$$
$$\Phi'(u)=2\sinh u\left[u\coth u-\ln\frac a{a_0}\right].$$

The function $u\coth u$ starts at 1 for $u\to0$. It increases without bound, because its derivative is $(\sinh u\cosh u-u)/\sinh^2u>0$. Two cases result:

- $a\le e\,a_0$: $\Phi'>0$ for all $u>0$, and the square is the minimum.
- $a>e\,a_0$: $\Phi$ first falls, then rises. The square is unstable, and the minimum is a rectangle with $u\coth u=\ln(a/a_0)$.

The bracket's zero moves continuously away from $u=0$, so the elongation sets in continuously.

**Width.** On the elongated branch $\ln(s/a_0)=u\coth u-u=2u/(e^{2u}-1)$, that is
$$s=a_0\,r^{1/(r-1)},\qquad t=rs .$$
Because $\ln r/(r-1)$ decreases with $r$, the width falls steadily from $e\,a_0$ at the transition towards $a_0$, while the length grows without bound.

## 7. Full edge sum

**Stationarity.** Differentiating $K$ gives
$$\frac{\partial K}{\partial t}=\ln\frac{2t}{t+d}-1+\frac{d-s}{t},$$
and likewise for $s$ with the sides exchanged. At fixed $a$, $d/du=t\,\partial_t-s\,\partial_s$. The algebraic terms cancel:
$$\frac{dK}{du}=t\ln\frac{2t}{t+d}-s\ln\frac{2s}{s+d}.$$

Set $D=d/a=\sqrt{2\cosh2u}$ and $L_\pm=\ln(e^{\pm u}+D)$. Subtracting $K/a$ from $\Phi$ changes its derivative to
$$\Phi_K'(u)=2\sinh u\left[\Lambda(u)-\ln\frac a{a_0}\right],\qquad \Lambda=\frac{e^uL_+-e^{-u}L_-}{2\sinh u}-\ln2 .$$

**$\Lambda$ increases.** Write $M=(L_++L_-)/2$ and $\delta=(L_+-L_-)/2$. Then $\Lambda=M+\delta\coth u-\ln2$. From $D^2=e^{2u}+e^{-2u}$ one finds $L_+'=2e^u/D-1$ and $L_-'=1-2e^{-u}/D$, hence
$$M'=\frac{2\sinh u}{D},\quad \delta'=\frac{2\cosh u}{D}-1,\quad M''=\frac{4\cosh u}{D^3},\quad \delta''=-\frac{4\sinh u}{D^3}.$$

Here $\delta'>0$, because $4\cosh^2u=2+2\cosh2u>D^2$. Now consider
$$P=\Lambda'\sinh^2u=M'\sinh^2u+\delta'\sinh u\cosh u-\delta .$$
It vanishes at $u=0$. In $P'$ the terms with $M''$ and $\delta''$ cancel, which leaves
$$P'=M'\sinh2u+2\delta'\sinh^2u>0 .$$
So $P>0$ and $\Lambda'>0$ for $u>0$.

**Threshold.** With $M(0)=\ln(1+\sqrt2)$ and $\delta'(0)=\sqrt2-1$, the square is stable up to $\ln(a_c/a_0)=\Lambda(0)$:
$$a_c=\frac{1+\sqrt2}{2}\,e^{\sqrt2-1}\,a_0 .$$
This is 1.83 $a_0$, against 2.72 $a_0$ in the separable model. The finite-length terms keep the transition and lower its threshold.

**Width.** Setting the bracket in $\Phi_K'$ to zero and using $\rho=\sqrt{1+r^2}$ gives
$$s=\frac{a_0}{2r}\left[\frac{(r+\rho)^r}{1+\rho}\right]^{1/(r-1)} .$$
For $r\to\infty$ the bracket with its exponent tends to $2r$ in ratio, so $s\to a_0$. Since $a=s\sqrt r$ then grows without bound, an elongated minimum exists for every $a>a_c$. It is unique because $\Lambda$ increases.

| $r=t/s$ | $s/a_0$, separable | $s/a_0$, full sum | $a/a_0$, full sum |
|---|---|---|---|
| 2 | 2.00 | 1.39 | 1.96 |
| 5 | 1.50 | 1.15 | 2.56 |
| 10 | 1.29 | 1.07 | 3.39 |

**Meaning of $a_0$.** For $t\to\infty$ at fixed $s$, $K/(st)\to0$ and $E/V\to2ch\,g(s)$. Thus $a_0$ is the optimum width of a long wire in both descriptions, with $E/V=-2ch/a_0$.

It is the optimum side of a square in the separable model alone. With $K$ kept, minimizing $E/V$ among squares gives the side
$$a_q=\frac{1+\sqrt2}{2}\,e^{2-\sqrt2}\,a_0,\qquad \frac{E}{V}=-\frac{4ch}{a_q}.$$
Here $a_q/a_c=e^{3-2\sqrt2}>1$, so this best square is already unstable against elongation. Since $a_q$ = 2.17 $a_0$ exceeds $2a_0$, the long wire of width $a_0$ has the lower energy per volume.

## 8. Illustration: a model Ge hut on Si(001)

**Geometry and surface energies.** The model hut has an assumed height $h$ = 1 nm and assumed {105} facets, so $\cot\theta$ = 5 and $w$ = 5.00 nm. The assumed surface energies are $\gamma$ = 1 J/m² and $\gamma_f$ = 1.02 J/m². They give
$$\Gamma=\gamma_f\sqrt{1+\cot^2\theta}-\gamma\cot\theta,$$
which is 0.201 J/m².

**Misfit stress.** The assumed compressive misfit strain has magnitude $\epsilon$ = 0.04. With a free (001) surface, $\sigma_{zz}=0$ fixes the vertical strain, and
$$|\sigma_b|=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)\epsilon .$$
The compiled Ge values $C_{11}$ = 129 GPa and $C_{12}$ = 48 GPa (Råsander 2015) give $|\sigma_b|$ = 5.65 GPa.

**Half space.** The isotropic moduli are taken as Voigt averages of the Si constants:
$$\mu=\frac{C_{11}-C_{12}+3C_{44}}5,\qquad B=\frac{C_{11}+2C_{12}}3,\qquad \nu=\frac{3B-2\mu}{6B+2\mu}.$$
The compiled values $C_{11}$ = 165.64 GPa, $C_{12}$ = 63.94 GPa and $C_{44}$ = 79.51 GPa (Oses 2018) give $\mu$ = 68.0 GPa and $\nu$ = 0.218.

**Characteristic sizes.** From these, $c$ = 0.0584 GPa and $\Gamma/(ch)$ = 3.44. The results for the model are:

- optimum wire width $a_0$ = 94.6 nm;
- end of the stable square, separable model: $e\,a_0$ = 257 nm;
- end of the stable square, full edge sum: $a_c$ = 173 nm.

The ramp width $w$ is less than a tenth of $a_0$, in line with premise 1.

**An island beyond the threshold.** Let the base area equal that of a square with side $a$ = 300 nm. Both descriptions make this square unstable. Solving $u\coth u=\ln(a/a_0)$ and $\Lambda(u)=\ln(a/a_0)$ gives:

| Description | width $s$ (nm) | length $t$ (nm) | $t/s$ |
|---|---|---|---|
| Separable model | 150 | 599 | 3.99 |
| Full edge sum | 102 | 879 | 8.58 |

At this volume the minimum-energy rectangle of the full edge sum is narrower and longer than that of the separable model, and its width lies closer to $a_0$.